# Setting the Oxide Capacitance in Interface-Trap Extraction from Quasi-Static Capacitance

## What dimensions say about the error

A routine that turns a quasi-static capacitance curve into an interface-trap density needs the oxide capacitance per area, $C_{ox}$, as a setting. Suppose the value entered is $C_{ox}(1+\varepsilon)$. The form of the resulting error can be found before any device model is chosen.

Let $V$ be the gate voltage, $Q$ the gate charge per area and $\psi$ the surface potential, all measured from flat band. The measurement supplies $V$ and $Q$. The setting enters when the oxide voltage $Q/C_{ox}$ is subtracted from $V$ to get $\psi$, so to first order it displaces $\psi$ by an amount proportional to $Q/C_{ox}$. A capacitance is a slope of $Q(\psi)$. Its error at fixed $\psi$ is therefore $\varepsilon/C_{ox}$ times something with two factors of $Q$, and this must have the dimension of a capacitance squared, charge squared over voltage squared. A small displacement along $\psi$ acts on a curve only through its slopes, so the voltages come from two derivatives with respect to $\psi$:

$$\delta C=\frac{\varepsilon}{C_{ox}}\left[a\left(\frac{dQ}{d\psi}\right)^2+b\,Q\frac{d^2Q}{d\psi^2}\right].$$

Two simple cases fix the numbers.

- If $Q=K\psi$, the second term vanishes. The inferred capacitance obeys $1/K'=1/K+\varepsilon/C_{ox}$, so $\delta C=-\varepsilon K^2/C_{ox}$ and $a=-1$.
- If $Q$ is nearly a large constant $Q_0$, the potential scale is displaced rigidly by $\varepsilon Q_0/C_{ox}$. The curve $dQ/d\psi$ is then read too far to the left, and $b=-1$.

The bracket is thus $-\tfrac12\,d^2(Q^2)/d\psi^2$. The full derivation below confirms this and shows where the error is small.

## From capacitance to surface potential

The device has a p-type substrate, varies only with depth, and has a fixed oxide charge and no leakage. The sweep is slow enough for carriers and traps to stay in equilibrium. The gate voltage is the sum of a constant (work functions and fixed charge), the band bending and the oxide voltage. Subtracting the flat-band condition removes the constant:

$$V=\psi+\frac{Q}{C_{ox}}.$$

Positive $\psi$ bends the bands down. With $C=dQ/dV$, differentiation gives $1=d\psi/dV+C/C_{ox}$, and integration from an anchor voltage $V_0$ gives the Berglund integral

$$\psi(V)=\psi(V_0)+\int_{V_0}^{V}\left(1-\frac{C}{C_{ox}}\right)dV.$$

No model of the semiconductor has been used. The integral needs equilibrium, $C_{ox}$ and one known potential.

Define $C_p=dQ/d\psi$, the capacitance of everything below the oxide. The chain rule gives $C=C_p\,d\psi/dV=C_p(1-C/C_{ox})$, hence

$$C_p=\frac{C\,C_{ox}}{C_{ox}-C},\qquad \frac1{C_p}=\frac1C-\frac1{C_{ox}}.$$

## Separating semiconductor and traps

The silicon and the traps both balance gate charge at the same $\psi$, so $C_p=C_s+C_{it}$. The silicon part must be calculated.

Let $\phi(x)$ be the potential at depth $x$, zero in the bulk. With Boltzmann statistics and full ionization, the hole and electron densities are $p_0e^{-q\phi/kT}$ and $n_0e^{q\phi/kT}$, where $p_0\simeq N_A$ and $n_0=n_i^2/p_0$. Bulk neutrality fixes the dopant charge, and Poisson's equation is

$$\phi''=-\frac{q}{\epsilon_s}\left[p_0(e^{-q\phi/kT}-1)-n_0(e^{q\phi/kT}-1)\right].$$

Multiply by $\phi'$, so that the left side is $(\phi'^2/2)'$, and integrate from the bulk, where $\phi=\phi'=0$, to the surface, where $\phi=\psi$. With $u=q\psi/kT$ and $r=n_0/p_0$,

$$\frac{\phi'^2}{2}=\frac{kTp_0}{\epsilon_s}G,\qquad G=e^{-u}+u-1+r(e^{u}-u-1).$$

By Gauss's law the gate charge that balances the silicon is $Q_s=-\epsilon_s\phi'(0)$. Therefore

$$Q_s^2=2\epsilon_s kTp_0\,G,$$

with $Q_s$ having the sign of $\psi$. Differentiating, $2Q_sC_s=2\epsilon_s q p_0\,dG/du$, so

$$C_s=\frac{\epsilon_s q p_0}{Q_s}\left[1-e^{-u}+r(e^{u}-1)\right].$$

Now the traps. Measure energy $E$ from the valence band edge at the surface. With the intrinsic level taken at midgap, the Fermi level there is

$$E_F=\frac{E_g}{2}-q\phi_F+q\psi,\qquad \phi_F=\frac{kT}{q}\ln\frac{N_A}{n_i}.$$

Traps of density $D(E)$ hold $\int D f\,dE$ electrons per area, where $f$ is the Fermi function. Whether they are donors or acceptors changes only a constant charge. Since $\partial f/\partial E_F=f(1-f)/kT$ and $dE_F/d\psi=q$,

$$C_{it}=q^2\int D(E)\,\frac{f(1-f)}{kT}\,dE\equiv q^2\bar D(E_F).$$

The method returns the thermal average $\bar D$, not $D(E_F)$. For densities per eV, one factor $q$ converts joules to eV and $\bar D=C_{it}/q$.

The procedure is then: integrate for $\psi$, form $C_p$, subtract $C_s(\psi)$, divide by $q$, and label the result with $E_F(\psi)$.

## The error from a wrong oxide capacitance

Put $\eta=\varepsilon/(1+\varepsilon)$, so that the inverse of the assumed capacitance is $(1-\eta)/C_{ox}$. Primes mark inferred quantities. With the correct anchor $\psi=0$ at $V=0$,

$$\psi'=V-(1-\eta)\frac{Q}{C_{ox}}=\psi+\eta\frac{Q}{C_{ox}},\qquad \frac1{C_p'}=\frac1{C_p}+\frac{\eta}{C_{ox}}.$$

Both relations hold for finite $\eta$. To first order the second one reads $C_p'=C_p-\eta C_p^2/C_{ox}$.

A density is reported against energy, so the comparison must be made at a fixed label $\psi$. The data given that label come from a true potential $\psi-\eta Q/C_{ox}$, where $C_p$ differs by $-(\eta Q/C_{ox})\,dC_p/d\psi$. The subtracted $C_s$ is evaluated at the label and does not change. Adding the two effects,

$$\delta C_{it}=-\frac{\eta}{C_{ox}}\left[C_p^2+Q\frac{dC_p}{d\psi}\right]=-\frac{\eta}{2C_{ox}}\frac{d^2(Q^2)}{d\psi^2},$$

because $C_p=dQ/d\psi$. To first order $\eta=\varepsilon$, and this is the form found at the start.

Without traps $Q=Q_s$. Two derivatives of $G$ with respect to $u$ leave $e^{-u}+re^{u}$, and each derivative with respect to $\psi$ brings a factor $q/kT$. With surface densities $p_s=p_0e^{-u}$ and $n_s=n_0e^{u}$,

$$\delta C_{it}=-\frac{\eta\,\epsilon_s q^2}{kT\,C_{ox}}(p_s+n_s).$$

The false trap density follows the surface carrier density. It is smallest at midgap, where $p_s=n_s=n_i$, and grows exponentially towards both band edges. In depletion $G\simeq u-1$, so $Q_s^2$ is linear in $\psi$ and the two terms in the bracket cancel. With the correct flat-band anchor, an overestimated $C_{ox}$ makes this false density negative and an underestimated one makes it positive. When traps are present, a peak in their density can reverse the sign locally, through the term $Q\,dC_{it}/d\psi$.

Real traps add a second error, which is the larger one near midgap. For uniform $D$, $Q=Q_s+C_{it}\psi$, and half the second derivative of $Q^2$ gains

$$C_{it}\left(2C_s+\psi\frac{dC_s}{d\psi}\right)+C_{it}^2.$$

In depletion with $\psi\gg kT/q$, $Q_s\propto\sqrt\psi$ and $C_s\propto\psi^{-1/2}$, so the parenthesis is $\tfrac32C_s$. The relative error from this part is $-\eta(\tfrac32C_s+C_{it})/C_{ox}$.

## The usable energy range

Suppose a false density up to a fraction $t$ of a uniform density $D$ is acceptable. Keeping the carrier term alone, the condition is

$$p_s+n_s\le N_{max}=\frac{t\,D\,kT\,C_{ox}}{|\eta|\epsilon_s}.$$

At an energy $\Delta E$ from midgap, with $\Delta E\gg kT$, one carrier dominates and its density is $n_ie^{\Delta E/kT}$. The half-width of the usable range, as limited by the error in $C_{ox}$ alone, is

$$\Delta E=kT\ln\frac{N_{max}}{n_i}.$$

The dependence is logarithmic: a tenfold larger error in $C_{ox}$ costs $kT\ln10$ at each end.

## A silicon example

Take 10 nm of SiO2 on silicon with $N_A=10^{16}$ cm$^{-3}$ at 300 K, $n_i=10^{10}$ cm$^{-3}$, a gap of 1.12 eV and relative permittivities 3.9 and 11.7. The trap density has a floor of $5\times10^{10}$ cm$^{-2}$eV$^{-1}$ plus a tail from each band edge, with amplitude $2\times10^{12}$ in the same unit and decay energy 0.06 eV. These give $C_{ox}=0.3453$ µF/cm$^2$ and $\phi_F=0.357$ V. The synthetic curve is made by solving the voltage balance and dividing charge differences by a 1 mV gate step.

At $V=0.465$ V, near midgap, $C=0.04972$ µF/cm$^2$, so

$$C_p=\frac{0.04972\times0.3453}{0.3453-0.04972}=0.0581\ \mu\mathrm{F/cm^2}.$$

The integral gives $\psi=0.3579$ V, where $C_s=0.0500$ µF/cm$^2$. The remainder, 0.00809 µF/cm$^2$, divided by $q$ is $5.05\times10^{10}$ cm$^{-2}$eV$^{-1}$.

The table gives densities in $10^{10}$ cm$^{-2}$eV$^{-1}$ for the correct $C_{ox}$ and for errors of ±1%, with the flat-band anchor held correct.

| $E-E_v$ (eV) | true $D$ | correct | +1% | −1% |
|---|---|---|---|---|
| 0.22 | 10.11 | 12.02 | 11.31 | 12.74 |
| 0.56 | 5.04 | 5.05 | 5.04 | 5.06 |
| 0.90 | 10.11 | 12.02 | 11.15 | 12.96 |
| 0.95 | 16.76 | 20.84 | 15.72 | 26.51 |

The gap between the second and third columns is thermal averaging: a symmetric window over a convex density gives more than the central value. A better $C_{ox}$ does not remove it.

At midgap the +1% setting changes the density by about 0.2%. The uniform-density estimate, with $\eta=0.0099$, is $0.0099\times(1.5\times0.0500+0.0081)/0.3453=0.0024$, in agreement. At 0.95 eV the same setting removes a quarter of the density.

The energies 0.22 and 0.90 eV both lie 0.34 eV from midgap, so the carrier term is the same for both. The density of the dominant carrier (holes at 0.22 eV, electrons at 0.90 eV) is $10^{10}e^{0.34/0.02585}=5.2\times10^{15}$ cm$^{-3}$, which gives a shift of $-0.59$ in the table's unit. The full first-order shifts are $-0.71$ and $-0.90$; the trap terms supply the rest.

For $t=0.1$, $D=5\times10^{10}$ cm$^{-2}$eV$^{-1}$ and +1%, $N_{max}=4.4\times10^{15}$ cm$^{-3}$ and $\Delta E=0.336$ eV. The predicted range is 0.224 to 0.896 eV. Inverting a trap-free curve and applying the same threshold gives 0.224 to 0.897 eV. With the example's traps, a 10% relative criterion gives 0.200 to 0.914 eV; the range is wider because the density rises towards the edges. At +3% it shrinks to 0.239 to 0.870 eV.

## The anchor matters as much as the value

The cancellation in depletion relied on a correct potential at flat band. If the inferred potential carries a further constant shift $a$, the same fixed-label argument adds $-a\,dC_p/d\psi$ to the extracted capacitance.

Suppose the integral starts in accumulation at $V_0$ with the correct $\psi(V_0)$. The charge in $\psi'$ is then counted from $V_0$, so $a=-\eta Q(V_0)/C_{ox}$. At $V_0=-3$ V the oxide voltage is $-2.76$ V, and a +1% error gives $a=27$ mV. In depletion, keeping the $-1$ in $G\simeq u-1$,

$$\frac{dC_s}{d\psi}=-\frac{C_s}{2(\psi-kT/q)}=-\frac{0.0500}{2\times0.332}=-0.075\ \mu\mathrm{F/(cm^2V)}.$$

The first-order change at midgap is $+0.0021$ µF/cm$^2$, or $1.3\times10^{10}$ cm$^{-2}$eV$^{-1}$. The full inversion gives $6.42\times10^{10}$ instead of $5.05\times10^{10}$, a 27% error where the flat-band anchor gave 0.2%.

Flat band can instead be located on a high-frequency curve. Assume first that the traps do not follow the signal. If the same wrong $C_{ox}$ is used to calculate the flat-band capacitance, the chosen point has true potential $\psi_*$ with

$$\frac1{C_s(\psi_*)}=\frac1{C_{FB}}-\frac{\eta}{C_{ox}},\qquad C_s(\psi_*)\simeq C_{FB}+\eta\frac{C_{FB}^2}{C_{ox}},$$

where $C_{FB}=C_s(0)$. Near flat band, neglecting $r$, $G\simeq u^2/2-u^3/6$. Hence $Q_s\propto u(1-u/6)$ and $C_s\simeq C_{FB}(1-u/3)$. Solving for $\psi_*$, and noting that this point is labelled zero,

$$a=-\psi_*=3\frac{kT}{q}\,\eta\,\frac{C_{FB}}{C_{ox}}.$$

With $C_{FB}=0.2534$ µF/cm$^2$ this is 0.56 mV for +1%, and the midgap density becomes $5.07\times10^{10}$ cm$^{-2}$eV$^{-1}$. The wrong $C_{ox}$ therefore does little harm at midgap through this anchor.

The assumption about the traps can matter more. At flat band there are $10^{16}$ holes per cm$^3$. With a capture cross-section of $10^{-16}$ cm$^2$ and a thermal velocity of $10^7$ cm/s, traps near the Fermi level capture holes in about 0.1 µs, so they still follow much of a 1 MHz signal. In this example their capacitance misplaces flat band by about 6 mV and lowers the midgap density by about 6%.

## Choosing the settings

**Oxide capacitance.** Reading $C_{ox}$ from the curve in accumulation gives too small a value, because the silicon capacitance is in series. From $C/C_{ox}=C_p/(C_{ox}+C_p)$, the error is $\varepsilon=-C_{ox}/(C_{ox}+C_p)$. In strong accumulation $Q\propto e^{-u/2}$, so $C_p\simeq|Q|q/2kT$. At $-3$ V the ratio $C_p/C_{ox}$ is about $2.76/0.0517=53$, and $\varepsilon\simeq-1.8\%$; the calculated curve gives $-1.87\%$. With the correct flat-band anchor, the density at 0.90 eV then comes out as $13.8\times10^{10}$ instead of $12.0\times10^{10}$ cm$^{-2}$eV$^{-1}$, while midgap moves by 0.4%. A series correction for the accumulation layer, or an independent thickness and permittivity, is preferable when the band edges matter, provided $C_s$ is also corrected for confinement (see the last section). Data with $C$ at or above the assumed $C_{ox}$ must be dropped, since $C_p$ there diverges or turns negative.

**Doping.** With a correct flat-band anchor, this setting is more demanding at midgap than $C_{ox}$. In depletion $C_s\propto\sqrt{N_A}$, so doping entered 5% high raises the subtracted $C_s$ by about 2.5%. At fixed band bending the midgap density falls by $0.77\times10^{10}$ cm$^{-2}$eV$^{-1}$, or 15%.

**Voltage spacing.** Trapezoidal integration has an error proportional to the spacing squared. Spacings of 20, 10 and 5 mV give largest errors in $\psi$ of 0.184, 0.046 and 0.012 mV for noise-free data.

**Sweep rate.** In the dark, thermal generation must supply the inversion charge. For a generation lifetime $\tau_g$ and depletion width $W$, a fully depleted layer supplies at most about $qn_iW/\tau_g$, so $C_{ox}|dV/dt|$ must stay well below this. With $\tau_g=10$ µs and $W=\sqrt{4\epsilon_s\phi_F/qN_A}=0.30$ µm, the upper bound is 14 mV/s, and it is inversely proportional to the lifetime. Equilibrium is far more demanding, because close to it only a thin layer with $n\approx p$ generates carriers, and the net rate vanishes with the splitting of the quasi-Fermi levels. For midgap centres with equal electron and hole lifetimes, keeping that splitting to 5 mV in strong inversion, where electrons supply nearly all the added gate charge, limits the ramp to about 0.15 to 0.2 mV/s. A faster ramp on the inversion side needs a shorter lifetime or another source of electrons, such as an adjacent n-type contact. Midgap traps with a cross-section of $10^{-16}$ cm$^2$ respond in about 25 ms, during which even a 14 mV/s ramp moves the gate by only 0.35 mV. In the dark the inversion side therefore fails first.

## How the model compares with a real capacitor

The thickness, doping and temperature are rough typical values for a silicon test capacitor. The trap floor is on the high side for a well-annealed interface, where densities near $10^{10}$ cm$^{-2}$eV$^{-1}$ are a rough guide; for a uniform density, a floor five times lower narrows the usable range by $kT\ln5=0.04$ eV at each end, while with the example's tails unchanged the loss is only about 0.01 eV. The assumption that fails most clearly is classical Boltzmann accumulation. At $-3$ V it predicts a surface hole density about four times the effective density of states of the valence band, the latter estimated with the free-electron mass. Confinement also holds the holes away from the oxide. A rough one-subband estimate, with the layer's mean field set to half the surface field, puts the capacitance read at $-3$ V roughly 5% below $C_{ox}$, instead of the classical 1.9%. This figure is uncertain by one or two percentage points, since it omits the higher subbands and a self-consistent field. By the half-width formula, an error of that size in $C_{ox}$, taken alone, reduces the range for the uniform density to about 0.27 to 0.85 eV. The Berglund integral itself does not depend on carrier statistics, but the subtracted $C_s$ does, and confinement reaches into the range found above. Even near flat band and in weak inversion the carriers are missing from a layer of thickness $d\approx1.5$ to 2 nm at the oxide. Subtracting the classical $C_s$ then leaves a false density of about $-(p_s+n_s)\,d/kT$, the same form as the carrier term with $\eta=dC_{ox}/\epsilon_s\approx0.05$ to 0.07. An effective-mass estimate gives about $-3\times10^{10}$ cm$^{-2}$eV$^{-1}$ at 0.224 and 0.896 eV even with the correct $C_{ox}$, and the $0.5\times10^{10}$ tolerance is met only from about 0.28 to 0.85 eV. This term has the opposite sign to that from a $C_{ox}$ read too low, so the two partly offset. Midgap is unaffected, but outside this narrower range a quantum-corrected $C_s$ is needed. The oxide field at $-3$ V is 2.8 MV/cm, below the rough 10 MV/cm of breakdown, and tunnelling through an ideal barrier is negligible. Lateral variation of the oxide charge, which mixes regions of different $\psi$ in one measured curve, has not been sized here. The numerical output follows.

## Table of computed values

```
T 300 K, oxide 10 nm, acceptors 1.0e+16 cm^-3
n_i 1.0e+10 cm^-3, gap 1.12 eV, k_ox 3.9, k_si 11.7
traps: floor 5, edge 200 (1e10/cm2/eV), decay 0.06 eV
kT/q 25.85 mV, phi_F 0.3572 V, E_F-E_v flat 0.2028 eV
Cox 0.3453, flat-band Cs 0.2534 uF/cm2
Poisson check, largest relative deviation 6.8e-05
largest error of recovered psi for voltage spacing 20, 10, 5 mV:
  0.1842, 0.0462, 0.0117 mV
Near midgap: V 0.465 V, C 0.04972 uF/cm2
  psi recovered 0.35793 V, true 0.35794 V
  Cp 0.05808, Cs 0.04999, Cit 0.00809 uF/cm2
  trap density 5.049 (1e10/cm2/eV)
Densities in 1e10/cm2/eV; law = first-order shift for +1%
 E-Ev/eV  point  thermal  right    +1%     -1%     law
  0.22   10.112  12.015  12.015  11.306  12.742  -0.711
  0.30    6.348   6.865   6.864   6.825   6.903  -0.039
  0.40    5.256   5.354   5.354   5.344   5.364  -0.010
  0.56    5.035   5.049   5.049   5.038   5.060  -0.011
  0.70    5.184   5.255   5.255   5.240   5.271  -0.016
  0.80    5.966   6.337   6.337   6.281   6.397  -0.058
  0.85    7.222   8.070   8.070   7.884   8.269  -0.191
  0.90   10.112  12.015  12.019  11.147  12.963  -0.897
  0.95   16.763  20.810  20.841  15.715  26.505  -5.327
Error law: largest relative deviation 4.7e-04
Carrier law, trap-free: largest relative deviation 6.4e-04
10% window, flat 5e10 density, +1%: formula 0.224 to 0.896 eV
  from trap-free curve 0.224 to 0.897 eV
10% window, example traps, Cox +1%: 0.200 to 0.914 eV
10% window, example traps, Cox -1%: 0.202 to 0.910 eV
10% window, example traps, Cox +3%: 0.239 to 0.870 eV
Midgap density, right Cox 5.049 (1e10/cm2/eV)
  +1%, true flat-band anchor 5.038
  +1%, high-frequency anchor 5.065, shift 0.564 mV
  +1%, accumulation anchor 6.418, shift 27.34 mV
Cox read at -3 V: error -1.87%
  density at midgap 5.069, at 0.90 eV 13.847 (right 12.019)
Hole confinement: Cox read at -3 V off by -4.7%
Surface holes there (Boltzmann) / N_v: 4.1
Oxide voltage 2.761 V, field 2.76 MV/cm
Tunnel current, rough 2e-30 A/cm2
Doping taken 5% high: midgap density -0.771 (1e10/cm2/eV)
Midgap trap response 25 ms (cross-section 1e-16 cm2)
Ramp limit for inversion 14.1 mV/s (generation lifetime 10 us)
```
